# Thermionic Current from a Two-Dimensional Electron Gas into a Metal Edge: verification in Python

```python
"""Thermionic current per unit width from a 2D electron gas into a metal edge.

Result under test, in atomic units:
    J0 = g*sqrt(2*pi*m)*(kT)**1.5/(4*pi**2) * exp(-phi/kT)
g: spin times valley degeneracy; m: mass along the edge; kT: thermal energy;
phi: subband bottom at the barrier top, measured from the metal Fermi level.
The transmission is one above the barrier and zero below it.
Numerical work uses eV and nm; 1 A/m equals 1 mA/mm.
The program also estimates effects omitted by this ideal law.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq

KB = sc.k / sc.e                              # eV/K
C = sc.hbar**2 / sc.m_e / sc.e * 1e18         # hbar^2/m_e, eV nm^2
EPS0 = sc.epsilon_0 / sc.e * 1e-9             # elementary charge/(V nm)
HARTREE = sc.value("Hartree energy in eV")
AU_WIDTH_CURRENT = (sc.value("atomic unit of current")
                    / sc.value("atomic unit of length"))

# Rough inputs for a partly depleted AlN/GaN/AlN quantum-well channel
G, MASS, EPSR = 2, 0.20, 9.0
T, PHI, WELL, GAP, MOBILITY = 500.0, 0.60, 3.0, 3.4, 500.0
SHEET, BIAS = 1e12, 0.10
METAL_FLOOR = -0.40                           # eV from the Fermi level
kT = KB * T


def law(phi, temp, mass=MASS):
    """Derived Boltzmann law, converted from atomic units to mA/mm."""
    t = KB * temp / HARTREE
    value = G * np.sqrt(2*np.pi*mass) * t**1.5 / (4*np.pi**2)
    return value * np.exp(-phi/(KB*temp)) * AU_WIDTH_CURRENT


def parabolic(mx, my):
    return lambda kx, ky: (C*(kx**2/mx + ky**2/my)/2, C*kx/mx)


nodes, weights = np.polynomial.legendre.leggauss(240)


def direct(dispersion, phi, temp):
    """Current and density from direct integration over wave vectors."""
    kmax = np.sqrt(2*0.8*45*KB*temp/C)
    k = (nodes + 1)*kmax/2
    w = weights*kmax/2
    kx, ky = np.meshgrid(k, k, indexing="ij")
    energy, slope = dispersion(kx, ky)
    occupation = 1/(1 + np.exp((energy + phi)/(KB*temp)))
    area = np.outer(w, w)
    current = 2*G*np.sum(area*slope*occupation)/(4*np.pi**2)
    density = 4*G*np.sum(area*occupation)/(4*np.pi**2)
    return current*sc.e**2/sc.hbar*1e9, density


# Direct integration: only the mass along the edge enters.
for mx, my in ((0.20, 0.20), (0.15, 0.45), (0.45, 0.15)):
    assert np.isclose(direct(parabolic(mx, my), PHI, T)[0],
                      law(PHI, T, my), rtol=2e-6)
for phi in (0.03, -0.05):
    poly = float(mp.re(-mp.polylog(1.5, -mp.exp(-phi/kT))))
    assert np.isclose(direct(parabolic(MASS, MASS), phi, T)[0],
                      law(0, T)*poly, rtol=1e-6)
J0, top_density = direct(parabolic(MASS, MASS), PHI, T)
v_R = np.sqrt(kT*sc.e/(2*np.pi*MASS*sc.m_e))*100       # cm/s
assert np.isclose(J0/(sc.e*top_density*1e18)*100, v_R, rtol=1e-5)
J_bias = direct(parabolic(MASS, MASS), PHI-BIAS, T)[0] - J0
assert np.isclose(J_bias, law(PHI, T)*np.expm1(BIAS/kT), rtol=2e-5)

# Temperature power and the barrier read from a wrongly chosen T^2 plot
temps = np.array([495.0, 505.0])
js = np.array([direct(parabolic(MASS, MASS), PHI, t)[0] for t in temps])
power = np.diff(np.log(js*np.exp(PHI/(KB*temps))))[0]/np.diff(np.log(temps))[0]
apparent = -np.diff(np.log(js/temps**2))[0]/np.diff(1/(KB*temps))[0]
assert abs(power-1.5) < 1e-4
assert abs(apparent-(PHI-kT/2)) < 1e-4

# Many subbands in a thick well must recover Richardson's law.
def well_levels(width, count):
    n = np.arange(1, count+1)
    return C*np.pi**2*n**2/(2*MASS*width**2)


J3 = (4*np.pi*MASS*sc.m_e*sc.e*(kT*sc.e)**2/sc.h**3*np.exp(-PHI/kT))
thick = 10000.0
thick_sum = np.exp(-well_levels(thick, 20000)/kT).sum()
assert np.isclose(J0*thick_sum/(thick*1e-9), J3, rtol=1e-3)


def well_power(width):
    levels = well_levels(width, 5000)
    sums = [np.exp(-(levels-levels[0])/(KB*t)).sum() for t in temps]
    return 1.5 + np.log(sums[1]/sums[0])/np.log(temps[1]/temps[0])


assert abs(well_power(WELL)-1.5) < 1e-3
assert abs(well_power(300.0)-2) < 0.02

# A wide lattice metal joined to one channel: compare both wave directions.
nz, site, energy, q = 61, 20, 0.3, 1.0
mode = np.arange(1, nz+1)
chi = np.sqrt(2/(nz+1))*np.sin(mode*np.pi*site/(nz+1))
a = (-2*np.cos(mode*np.pi/(nz+1))-energy)/2
is_open = abs(a) < 1
lam = np.where(is_open, a+1j*np.sqrt(np.maximum(1-a*a, 0)),
               a-np.sign(a)*np.sqrt(np.maximum(a*a-1, 0)))
mu = np.exp(1j*q)
surface = np.sum(chi**2*lam)
amp = chi*(1-lam**2)/(1-mu*surface)
mode_sum = np.sum(abs(amp[is_open])**2*np.sin(q)/lam.imag[is_open])
reflection = (surface/mu-1)/(1-mu*surface)
assert np.isclose(mode_sum, 1-abs(reflection)**2, atol=1e-10)
assert mode_sum <= 1+1e-10

# Nonparabolic band: direct integration against mode counting
alpha = 1/GAP
level0 = well_levels(WELL, 2)
level = (-1+np.sqrt(1+4*alpha*level0))/(2*alpha)
b = 1+2*alpha*level[0]


def nonparabolic(kx, ky):
    root = np.sqrt(b*b+2*alpha*C*(kx*kx+ky*ky)/MASS)
    return (root-b)/(2*alpha), C*kx/(MASS*root)


band_integral = quad(lambda u: np.sqrt(u*(b+alpha*kT*u))*np.exp(-u), 0, 50)[0]
band_factor = band_integral/(np.sqrt(np.pi)/2)
assert np.isclose(direct(nonparabolic, PHI, T)[0]/J0, band_factor, rtol=2e-5)

# Coulomb integral of the proposed sheet charge and its metal image
def arcsine_ratio(s):
    return np.arcsin(s)/s if s > 1e-12 else 1.0


for x in (0.2, 0.6):
    near = quad(lambda t: t/(t+x), 0, 1, weight="cauchy", wvar=x)[0]
    far = quad(lambda s: 2/np.pi*arcsine_ratio(s)/(1-x*x*s*s), 0, 1)[0]
    assert np.isclose(near+far, np.arccosh(1/x), atol=2e-5)
x = 2.0
near = quad(lambda t: t/(t*t-x*x), 0, 1)[0]
far = quad(lambda s: -2/np.pi*arcsine_ratio(s)/(x*x*(s+1/x)),
           0, 1, weight="cauchy", wvar=1/x)[0]
assert abs(near+far) < 2e-5
assert np.isclose(quad(lambda u: np.arccosh(1/u), 0, 1)[0], np.pi/2, atol=1e-7)


def profile(sheet, temp):
    """Edge barrier whose top, after image lowering, equals PHI."""
    ns, t = sheet*1e-14, KB*temp
    fermi = t*np.log(np.expm1(ns*2*np.pi*C/(G*MASS*t)))
    image = 1/(16*np.pi*EPS0*EPSR)

    def make(bare):
        bend = bare+fermi
        width = 2*EPSR*EPS0*bend/ns
        x = np.geomspace(0.01, width, 2500)
        u = np.minimum(x/width, 1.0)
        phi_x = bend*2/np.pi*(u*np.arccosh(1/u)+np.arcsin(u))
        return x, bare-phi_x-image/x, width, bend

    bare = brentq(lambda v: make(v)[1].max()-PHI, PHI, PHI+0.8)
    x, potential, width, bend = make(bare)
    top = int(np.argmax(potential))
    field = 2*bend/(np.pi*width)*np.arccosh(width/x[top])
    return dict(x=x, U=potential, W=width, bend=bend, bare=bare,
                top=top, field=field, fermi=fermi, image=image)


def wkb(p, energies):
    action = np.sqrt(2*MASS/C*np.maximum(p["U"]-energies[:, None], 0))
    return np.exp(-2*trapezoid(action, p["x"], axis=1))


def wave(p, energies):
    """Transmission through constant slices, one mass throughout."""
    potential = np.maximum(p["U"], METAL_FLOOR)
    left = np.sqrt(2*MASS*(energies-METAL_FLOOR)/C)
    right = np.sqrt(2*MASS*(energies-potential[-1])/C)
    psi, slope = np.ones(len(energies), complex), -1j*left
    for d, u in zip(np.diff(p["x"]), (potential[1:]+potential[:-1])/2):
        k = np.sqrt(2*MASS*(energies-u)/C+1e-12j)
        cosine, sine = np.cos(k*d), np.sin(k*d)
        psi, slope = psi*cosine+slope*sine/k, -k*psi*sine+slope*cosine
    incoming = (psi+1j*slope/right)/2
    return left/(right*abs(incoming)**2)


def barrier_factors(p, temp):
    """One-way current divided by the ideal Boltzmann law."""
    t = KB*temp
    energies = np.linspace(p["U"][-1]+1e-4, PHI+14*t, 800)
    u = np.linspace(-7, 7, 281)
    supply = trapezoid(1/(1+np.exp(u[None, :]**2+energies[:, None]/t)),
                       u, axis=1)/np.sqrt(np.pi)
    scale = t*np.exp(-PHI/t)
    return [trapezoid(fn(p, energies)*supply, energies)/scale
            for fn in (wkb, wave)]


cases = []
for sheet, temp in ((SHEET, T), (SHEET, 300.0), (1e13, T)):
    p = profile(sheet, temp)
    cases.append((sheet, temp, p, barrier_factors(p, temp)))
p = cases[0][2]
deep = np.array([PHI-0.20])
log_wkb, log_wave = np.log(wkb(p, deep)[0]), np.log(wave(p, deep)[0])
# WKB omits an order-one matching factor, hence this logarithmic tolerance.
assert log_wkb < -6 and abs(log_wkb-log_wave) < 1.5

# Diffusion towards the top: closed integral against the transport equation
xs, us = p["x"][p["top"]:], p["U"][p["top"]:]
diffusion = MOBILITY*kT                                   # cm^2/s
length = trapezoid(np.exp((us-us[0])/kT), xs)              # nm
v_D = diffusion/(length*1e-7)


def density_slope(x, n):
    force = (-2*p["bend"]/(np.pi*p["W"])
             * np.arccosh(max(p["W"]/x, 1.0))+p["image"]/x**2)
    return [1e-7/diffusion-n[0]*force/kT]


solution = solve_ivp(density_slope, (xs[0], xs[-1]), [1/v_R],
                     rtol=1e-8, atol=1e-18)
assert solution.success
resistance = solution.y[0, -1]*np.exp(-(us[0]-us[-1])/kT)*v_R
assert np.isclose(resistance, 1+v_R/v_D, rtol=0.01)

degenerate = float(mp.re(-mp.polylog(1.5, -mp.exp(-PHI/kT))))*np.exp(PHI/kT)-1
print(f"mass {MASS:.2f} m_e; degeneracy {G}; permittivity {EPSR:.1f}")
print(f"temperature {T:.0f} K; kT {kT:.5f} eV")
print(f"barrier top {PHI:.2f} eV; well width {WELL:.1f} nm")
print(f"sheet density {SHEET:.1e} cm^-2; mobility {MOBILITY:.0f} cm2/Vs")
print(f"gap for band correction {GAP:.1f} eV")
print(f"metal floor in wave solution {METAL_FLOOR:.2f} eV")
print(f"prefactor A2 {law(0, T)/T**1.5:.5f} mA/(mm K^1.5)")
print(f"prefactor times T^1.5 {law(0, T):.2f} mA/mm")
print(f"Boltzmann factor {np.exp(-PHI/kT):.4e}")
print(f"one-way current J0 {law(PHI, T):.4e} mA/mm")
print(f"one-way current J0 {law(PHI, T)*1000:.4f} uA/mm")
print(f"J0 by direct integration {J0:.4e} mA/mm")
print(f"J0 at 300 K {law(PHI, 300):.4e} mA/mm")
print(f"net current at {BIAS:.2f} V {J_bias:.4e} mA/mm")
print(f"prefactor temperature power {power:.5f}")
print(f"apparent barrier from T^2 plot {apparent:.5f} eV")
print(f"Richardson current density {J3*1e-4:.4e} A/cm2")
print(f"J0/(Richardson density times well width) {J0/(J3*WELL*1e-9):.3f}")
for width in (3.0, 30.0, 300.0):
    print(f"temperature power, {width:.0f} nm well {well_power(width):.4f}")
print(f"metal test: {is_open.sum()} open modes, total transmission {mode_sum:.4f}")
print(f"relative degeneracy correction {degenerate:.2e}")
print(f"first subband energy {level[0]:.4f} eV")
print(f"second-subband spacing {level[1]-level[0]:.4f} eV")
print(f"second-subband weight {np.exp(-(level[1]-level[0])/kT):.2e}")
print(f"nonparabolic current factor {band_factor:.4f}")
print(f"emission velocity {v_R:.3e} cm/s")
print(f"diffusion velocity {v_D:.3e} cm/s")
print(f"diffusion current factor {1/(1+v_R/v_D):.4f}")
for sheet, temp, edge, factors in cases:
    print(f"edge case: {sheet:.1e} cm^-2, {temp:.0f} K")
    print(f"  Fermi level above subband bottom {edge['fermi']:.4f} eV")
    print(f"  bare barrier {edge['bare']:.4f} eV; lowering {edge['bare']-PHI:.4f} eV")
    print(f"  depletion {edge['W']:.2f} nm; top at {edge['x'][edge['top']]:.3f} nm")
    print(f"  electrostatic field at top {edge['field']*10:.3f} MV/cm")
    print(f"  current factor: WKB {factors[0]:.4g}; wave {factors[1]:.4g}")
print(f"0.20 eV below top: ln transmission WKB {log_wkb:.3f}; wave {log_wave:.3f}")
print("every check passed")
```

It prints:

```
mass 0.20 m_e; degeneracy 2; permittivity 9.0
temperature 500 K; kT 0.04309 eV
barrier top 0.60 eV; well width 3.0 nm
sheet density 1.0e+12 cm^-2; mobility 500 cm2/Vs
gap for band correction 3.4 eV
metal floor in wave solution -0.40 eV
prefactor A2 0.04006 mA/(mm K^1.5)
prefactor times T^1.5 447.88 mA/mm
Boltzmann factor 8.9591e-07
one-way current J0 4.0126e-04 mA/mm
one-way current J0 0.4013 uA/mm
J0 by direct integration 4.0126e-04 mA/mm
J0 at 300 K 1.7331e-08 mA/mm
net current at 0.10 V 3.6855e-03 mA/mm
prefactor temperature power 1.50000
apparent barrier from T^2 plot 0.57846 eV
Richardson current density 5.3832e+00 A/cm2
J0/(Richardson density times well width) 2.485
temperature power, 3 nm well 1.5000
temperature power, 30 nm well 2.0224
temperature power, 300 nm well 2.0058
metal test: 51 open modes, total transmission 0.8330
relative degeneracy correction -3.17e-07
first subband energy 0.1974 eV
second-subband spacing 0.4965 eV
second-subband weight 9.89e-06
nonparabolic current factor 1.0654
emission velocity 7.766e+06 cm/s
diffusion velocity 8.048e+07 cm/s
diffusion current factor 0.9120
edge case: 1.0e+12 cm^-2, 500 K
  Fermi level above subband bottom -0.0491 eV
  bare barrier 0.6766 eV; lowering 0.0766 eV
  depletion 62.43 nm; top at 1.155 nm
  electrostatic field at top 0.300 MV/cm
  current factor: WKB 1.682; wave 0.7933
edge case: 1.0e+12 cm^-2, 300 K
  Fermi level above subband bottom -0.0137 eV
  bare barrier 0.6770 eV; lowering 0.0770 eV
  depletion 65.99 nm; top at 1.149 nm
  electrostatic field at top 0.304 MV/cm
  current factor: WKB 2.799; wave 1.333
edge case: 1.0e+13 cm^-2, 500 K
  Fermi level above subband bottom 0.1169 eV
  bare barrier 0.8240 eV; lowering 0.2240 eV
  depletion 9.36 nm; top at 0.404 nm
  electrostatic field at top 2.455 MV/cm
  current factor: WKB 85.83; wave 138.3
0.20 eV below top: ln transmission WKB -17.980; wave -17.722
every check passed
```
